# Lieb's principle, Hartree-Fock gaps, and their failure in DFT+U: a numerical check

```python
"""Lieb's variational principle, the Hartree-Fock gap, and their failure in DFT+U.

Result under test.  For E(g) = Tr h g + 1/2 sum v_xy (g_xx g_yy - |g_xy|^2) with
v >= 0, 0 <= g <= 1 and Tr g = N, the minimum is reached by a projector; if
v_xy > 0 for x != y its Fock gap is at least min v_xy.  In DFT+U a convex density
functional can make fractional occupations win.  For one electron in a
model p shell, E(n) = C/2 Tr(Sbar^2) + U/2 Tr(n - n^2), Sbar = traceless part of
Re n, with C > 0 assumed, this happens for 0 <= U < C/2 if n may be complex, and
for 0 <= U < C if n is kept real.  The value of C here is illustrative: it follows
from a weak local kernel chosen by hand.  For the 2p electron of boron (LDA, PBE)
and a hydrogenic 2p electron (local exchange) C is negative, and this mechanism
does not act.
Symbols: g, n density matrices; h one-body matrix; v pair interaction;
F0, F2 Slater integrals; C quadrupole stiffness; U Hubbard parameter.
All energies are in eV.
"""
import numpy as np
from scipy.optimize import minimize

rng = np.random.default_rng(7)


def random_complex(*shape):
    return rng.normal(size=shape) + 1j * rng.normal(size=shape)


def projector(columns):
    q, _ = np.linalg.qr(columns)
    return q @ q.conj().T


# ---------- Hartree-Fock on a four-site ring, spin-orbital index 2*site+spin ----
hop, v_site, v_near, v_far = 1.0, 4.0, 1.0, 0.5
n_sites, n_el = 4, 4
dim = 2 * n_sites
ring = np.zeros((n_sites, n_sites))
for s in range(n_sites):
    ring[s, (s + 1) % n_sites] = ring[(s + 1) % n_sites, s] = -hop
h_ring = np.kron(ring, np.eye(2))
by_distance = [v_site, v_near, v_far, v_near]
v_ring = np.array([[by_distance[abs(x // 2 - y // 2)] for y in range(dim)]
                   for x in range(dim)])
np.fill_diagonal(v_ring, 0.0)
v_min = v_ring[~np.eye(dim, dtype=bool)].min()


def hf_energy(g, h=h_ring, v=v_ring):
    rho = np.diag(g).real
    return (np.sum(h * g.T).real
            + 0.5 * (rho @ v @ rho - np.sum(v * np.abs(g) ** 2)))


def hf_fock(g, h=h_ring, v=v_ring):
    return h + np.diag(v @ np.diag(g).real) - v * g


def pair_repulsion(a, b, v=v_ring):
    wave = np.outer(a, b) - np.outer(b, a)
    return 0.5 * np.sum(v * np.abs(wave) ** 2)


def random_ensemble():
    return sum(projector(random_complex(dim, n_el)) for _ in range(4)) / 4


# energy change along a pair of natural orbitals
for _ in range(10):
    g = random_ensemble()
    orb = np.linalg.eigh(g)[1]
    a, b = orb[:, 2], orb[:, 5]
    step = np.outer(a, a.conj()) - np.outer(b, b.conj())
    slope = np.trace(hf_fock(g) @ step).real
    for eps in (-0.3, 0.2):
        predicted = hf_energy(g) + eps * slope - eps**2 * pair_repulsion(a, b)
        assert abs(hf_energy(g + eps * step) - predicted) < 1e-10


def round_occupations(orb, occ):
    """Move occupation within pairs until all are integer; return energies."""
    occ = np.array(occ, float)

    def energy_of(f):
        return hf_energy((orb * f) @ orb.conj().T)
    energies = [energy_of(occ)]
    while True:
        frac = np.where((occ > 1e-9) & (occ < 1 - 1e-9))[0]
        if len(frac) < 2:
            break
        i, j = frac[:2]
        up, down = min(1 - occ[i], occ[j]), min(occ[i], 1 - occ[j])
        ends = []
        for eps in (up, -down):
            trial = occ.copy()
            trial[i] += eps
            trial[j] -= eps
            ends.append(trial)
        occ = min(ends, key=energy_of)
        energies.append(energy_of(occ))
    assert np.allclose(occ, np.round(occ), atol=1e-7)
    assert np.all(np.diff(energies) < 1e-9)
    return energies


for _ in range(20):
    occ, orb = np.linalg.eigh(random_ensemble())
    round_occupations(orb, occ)

r2 = np.sqrt(2)
site_modes = np.array([[.5, .5, .5, .5], [1 / r2, 0, -1 / r2, 0],
                       [0, 1 / r2, 0, -1 / r2], [.5, -.5, .5, -.5]]).T
shell_path = round_occupations(np.kron(site_modes, np.eye(2)),
                               [1, 1, .5, .5, .5, .5, 0, 0])


def relax_ensemble(g):
    """Descend in the convex set of ensembles with exact line search."""
    for _ in range(500):
        f = hf_fock(g)
        c = np.linalg.eigh(f)[1][:, :n_el]
        target = c @ c.conj().T
        slope = np.sum(f * (target - g).T).real
        if slope > -1e-13:
            break
        curve = hf_energy(target) - hf_energy(g) - slope
        t = 1.0 if curve <= 0 else min(1.0, -slope / (2 * curve))
        g = g + t * (target - g)
    return g


g_min = min((relax_ensemble(random_ensemble()) for _ in range(40)), key=hf_energy)
e_ensemble = hf_energy(g_min)
idempotency_error = np.linalg.norm(g_min @ g_min - g_min)
assert idempotency_error < 1e-5


def determinant_energy(params):
    """Energy and gradient for freely varied, not orthonormal orbitals."""
    x = (params[:dim * n_el] + 1j * params[dim * n_el:]).reshape(dim, n_el)
    inv = np.linalg.inv(x.conj().T @ x)
    p = x @ inv @ x.conj().T
    grad = 2 * (np.eye(dim) - p) @ hf_fock(p) @ x @ inv
    return hf_energy(p), np.concatenate([grad.real.ravel(), grad.imag.ravel()])


e_determinant = min(minimize(determinant_energy, rng.normal(size=2 * dim * n_el),
                             jac=True, method="BFGS").fun for _ in range(25))
assert abs(e_ensemble - e_determinant) < 1e-6

levels, orb = np.linalg.eigh(hf_fock(g_min))
hf_gap = levels[n_el] - levels[n_el - 1]
assert np.linalg.norm(orb[:, :n_el] @ orb[:, :n_el].conj().T - g_min) < 1e-4
for i in range(n_el):
    for a in range(n_el, dim):
        assert levels[a] - levels[i] >= pair_repulsion(orb[:, i], orb[:, a]) - 1e-5
assert hf_gap >= v_min - 1e-6

# many-electron Hamiltonian in Fock space: the true ground state lies below
lower, sign = np.array([[0., 1.], [0., 0.]]), np.diag([1., -1.])
annihilate = []
for k in range(dim):
    op = np.eye(1)
    for m in range(dim):
        op = np.kron(op, sign if m < k else lower if m == k else np.eye(2))
    annihilate.append(op)
number = [c.T @ c for c in annihilate]
h_many = np.zeros((2**dim, 2**dim))
for x in range(dim):
    for y in range(dim):
        if h_ring[x, y] != 0:
            h_many += h_ring[x, y] * annihilate[x].T @ annihilate[y]
        if x < y:
            h_many += np.diag(v_ring[x, y] * np.diag(number[x]) * np.diag(number[y]))
sector = np.where(np.isclose(sum(np.diag(m) for m in number), n_el))[0]
e_exact = np.linalg.eigvalsh(h_many[np.ix_(sector, sector)])[0]
assert e_exact <= e_determinant + 1e-9
q = np.linalg.qr(random_complex(dim, n_el))[0]
state = np.zeros(2**dim, complex)
state[0] = 1.0
for k in range(n_el):
    state = sum(q[x, k] * (annihilate[x].T @ state) for x in range(dim))
assert abs((state.conj() @ h_many @ state).real - hf_energy(q @ q.conj().T)) < 1e-9

# v >= 0 without strict positivity: one electron on a frustrated Hubbard triangle
h_tri = np.kron(np.ones((3, 3)) - np.eye(3), np.eye(2))
v_tri = np.kron(np.eye(3), v_site * np.array([[0., 1.], [1., 0.]]))
u = np.kron(np.array([1., -1., 0.]) / r2, [1., 0.])
g_tri = np.outer(u, u)
assert abs(hf_energy(g_tri, h_tri, v_tri) - np.linalg.eigvalsh(h_tri)[0]) < 1e-12
tri_levels = np.linalg.eigvalsh(hf_fock(g_tri, h_tri, v_tri))
triangle_gap = tri_levels[1] - tri_levels[0]
assert abs(triangle_gap) < 1e-10

# ---------- DFT+U: curvature of the U term for partly projected orbitals -------
def hubbard_energy(n, U):
    return 0.5 * U * np.trace(n - n @ n).real


g = random_ensemble()
orb = np.linalg.eigh(g)[1]
a, b = orb[:, 1], orb[:, 6]
step = np.outer(a, a.conj()) - np.outer(b, b.conj())
second = sum(w * hubbard_energy((g + e * step)[:3, :3], 1.0)
             for w, e in ((1, .1), (-2, 0), (1, -.1))) / 0.01
pa, pb = a[:3], b[:3]
weight = (np.vdot(pa, pa).real**2 + np.vdot(pb, pb).real**2
          - 2 * abs(np.vdot(pa, pb))**2)
assert abs(second + weight) < 1e-9

# ---------- p shell: integrals by quadrature on the sphere ---------------------
F0, F2, local_kernel = 8.0, 5.0, -2 * np.pi / 3
z, wz = np.polynomial.legendre.leggauss(6)
phi = 2 * np.pi * np.arange(12) / 12
zz, pp = np.meshgrid(z, phi, indexing="ij")
rad = np.sqrt(1 - zz**2)
direction = np.array([rad * np.cos(pp), rad * np.sin(pp), zz]).reshape(3, -1)
w_sphere = np.repeat(wz, 12) * 2 * np.pi / 12
p_orb = np.sqrt(3 / (4 * np.pi)) * direction
pairs = np.einsum("ap,bp->abp", p_orb, p_orb).reshape(9, -1)
cosine = direction.T @ direction
coulomb = ((pairs * w_sphere) @ (F0 + F2 * (3 * cosine**2 - 1) / 2)
           @ (pairs * w_sphere).T)
density_kernel = coulomb + local_kernel * (pairs * w_sphere) @ pairs.T


def density_energy(n, kernel=density_kernel):
    flat = n.real.ravel()
    return 0.5 * flat @ kernel @ flat


e_spherical = density_energy(np.eye(3) / 3)


def dftu_energy(n, U):
    return density_energy(n) - e_spherical + hubbard_energy(n, U)


def dftu_fock(n, U):
    return ((density_kernel @ n.real.ravel()).reshape(3, 3)
            + U * (0.5 * np.eye(3) - n))


def pure(vec):
    return np.outer(vec, vec.conj())


p_plus = np.array([1, 1j, 0]) / r2
p_minus = p_plus.conj()
p_zero = np.array([0., 0., 1.])
C = 3 * dftu_energy(pure(p_zero), 0.0)
C_hartree = 3 * (density_energy(pure(p_zero), coulomb)
                 - density_energy(np.eye(3) / 3, coulomb))
assert abs(C_hartree - 6 * F2 / 25) < 1e-10
assert abs(C - C_hartree - 3 * local_kernel / (10 * np.pi)) < 1e-10

# the density functional and the Hartree-Fock energy for arbitrary matrices
W = F0 - F2 / 5
for _ in range(10):
    x = random_complex(3, 3)
    n = x @ x.conj().T
    n /= np.trace(n).real
    sbar = n.real - np.eye(3) / 3
    assert abs(dftu_energy(n, 0.0) - 0.5 * C * np.sum(sbar**2)) < 1e-10
    n = 1.7 * n
    exchange = 0.5 * np.einsum("ab,cd,acbd->", n, n.conj(),
                               coulomb.reshape(3, 3, 3, 3)).real
    closed = 0.5 * W * (np.trace(n).real**2 - np.trace(n @ n).real)
    assert abs(density_energy(n, coulomb) - exchange - closed) < 1e-9


def lowest(U, rank, starts=8):
    """Free minimization over one-electron density matrices of given rank."""
    def matrix(params):
        x = (params[:3 * rank] + 1j * params[3 * rank:]).reshape(3, rank)
        return x @ x.conj().T / np.sum(params**2)
    runs = [minimize(lambda p: dftu_energy(matrix(p), U),
                     rng.normal(size=6 * rank), method="BFGS")
            for _ in range(starts)]
    best = min(runs, key=lambda r: r.fun)
    return best.fun, np.linalg.eigvalsh(matrix(best.x))[-1]


table = []
for U in (0.0, 0.2, 0.4, 0.6, 2.0):
    e_ens, f_ens = lowest(U, 3)
    e_proj, _ = lowest(U, 1)
    f = 2 * (C - U) / (3 * C - 4 * U) if U < C / 2 else 1.0
    e_formula = C * (0.75 * f**2 - f + 1 / 3) + U * f * (1 - f)
    assert abs(e_ens - e_formula) < 1e-6
    assert abs(e_proj - C / 12) < 1e-6
    if U > 0:                       # at U = 0 the minimizing matrix is not unique
        assert abs(f_ens - f) < 2e-3
    fock = dftu_fock(pure(p_plus), U)
    level = [np.vdot(s, fock @ s).real for s in (p_plus, p_zero, p_minus)]
    gap_zero, gap_minus = level[1] - level[0], level[2] - level[0]
    assert abs(gap_zero - (U - C / 2)) < 1e-10 and abs(gap_minus - U) < 1e-10
    mix = [dftu_energy(s * pure(p_plus) + (1 - s) * pure(p_zero), U)
           for s in (0.4, 0.5, 0.6)]
    kappa = (mix[0] - 2 * mix[1] + mix[2]) / 0.01
    assert abs(kappa - (1.5 * C - 2 * U)) < 1e-9
    swap = dftu_energy(pure(p_zero), U) - dftu_energy(pure(p_plus), U)
    assert abs(swap - gap_zero - kappa / 2) < 1e-9
    table.append((U, f, e_ens, e_proj, kappa, gap_zero, gap_minus))
assert table[2][2] < table[2][3] - 1e-3


def iterate(vec, U, steps):
    """Plain self-consistency with the lowest orbital filled."""
    n, changes = pure(vec), []
    for _ in range(steps):
        new = pure(np.linalg.eigh(dftu_fock(n, U))[1][:, 0])
        changes.append(np.linalg.norm(new - n))
        n = new
    return n, changes


start = random_complex(3)
_, jumps = iterate(start / np.linalg.norm(start), 0.4, 100)
smallest_jump = min(jumps[1:])
assert abs(smallest_jump - r2) < 1e-6
U_large = 2.0
n_real, change_real = iterate(p_zero, U_large, 40)
e_trapped = dftu_energy(n_real, U_large)
real_levels = np.linalg.eigvalsh(dftu_fock(n_real, U_large))
gap_trapped = real_levels[1] - real_levels[0]
tilted = np.array([0.01j, 0, 1.0])
n_free, change_free = iterate(tilted / np.linalg.norm(tilted), U_large, 100)
e_free = dftu_energy(n_free, U_large)
assert change_real[-1] < 1e-10 and change_free[-1] < 1e-8
assert abs(e_trapped - C / 3) < 1e-9 and abs(e_free - C / 12) < 1e-9
assert abs(gap_trapped - (U_large - C)) < 1e-9

# ---------- output -------------------------------------------------------------
print(f"ring: sites {n_sites}, electrons {n_el}, hopping {hop:.1f} eV")
print(f"ring: v same site {v_site:.1f}, near {v_near:.1f}, far {v_far:.1f} eV")
print("ring: symmetric open-shell ensemble, then each rounding move (eV):")
print("   " + "  ".join(f"{e:.4f}" for e in shell_path))
print(f"ring: minimum over ensembles     {e_ensemble:.6f} eV")
print(f"ring: minimum over determinants  {e_determinant:.6f} eV")
print(f"ring: exact model ground energy  {e_exact:.6f} eV")
print(f"ring: idempotency error of minimizer {idempotency_error:.1e}")
print(f"ring: highest filled level {levels[n_el - 1]:.4f} eV")
print(f"ring: lowest empty level   {levels[n_el]:.4f} eV")
print(f"ring: Fock gap {hf_gap:.4f} eV, lower bound min v {v_min:.4f} eV")
print(f"Hubbard triangle, one electron: Fock gap {abs(triangle_gap):.4f} eV")
print(f"p shell: F0 {F0:.1f} eV, F2 {F2:.1f} eV, W = F0-F2/5 {W:.1f} eV")
print(f"p shell: local kernel strength {local_kernel:.4f} eV")
print(f"p shell: C Hartree {C_hartree:.4f}, C local {C - C_hartree:.4f} eV")
print(f"p shell: C total {C:.4f} eV, critical U for complex n = C/2 {C / 2:.4f} eV")
print("p shell, columns: U (eV), occupation f of p+, E ensemble (eV),")
print("  E projector (eV), curvature (eV), gap p+ to p0 (eV), gap p+ to p- (eV)")
for row in table:
    print("  %.1f  %.4f  %.5f  %.5f  %.3f  %.3f  %.3f"
          % tuple(round(value, 9) + 0.0 for value in row))
print(f"SCF at U = 0.4 eV: smallest change of n per step {smallest_jump:.4f}")
print(f"SCF at U = {U_large:.1f} eV, real start: E {e_trapped:.5f} eV, "
      f"gap {gap_trapped:.3f} eV")
print(f"SCF at U = {U_large:.1f} eV, complex start: E {e_free:.5f} eV")
print(f"energy excess of the trapped state {e_trapped - e_free:.5f} eV")
print("tests ok")
```

Running it gives:

```
ring: sites 4, electrons 4, hopping 1.0 eV
ring: v same site 4.0, near 1.0, far 0.5 eV
ring: symmetric open-shell ensemble, then each rounding move (eV):
   4.5000  3.9375  3.3750
ring: minimum over ensembles     2.879215 eV
ring: minimum over determinants  2.879215 eV
ring: exact model ground energy  2.591821 eV
ring: idempotency error of minimizer 8.3e-16
ring: highest filled level 2.9260 eV
ring: lowest empty level   6.0740 eV
ring: Fock gap 3.1480 eV, lower bound min v 0.5000 eV
Hubbard triangle, one electron: Fock gap 0.0000 eV
p shell: F0 8.0 eV, F2 5.0 eV, W = F0-F2/5 7.0 eV
p shell: local kernel strength -2.0944 eV
p shell: C Hartree 1.2000, C local -0.2000 eV
p shell: C total 1.0000 eV, critical U for complex n = C/2 0.5000 eV
p shell, columns: U (eV), occupation f of p+, E ensemble (eV),
  E projector (eV), curvature (eV), gap p+ to p0 (eV), gap p+ to p- (eV)
  0.0  0.6667  0.00000  0.08333  1.500  -0.500  0.000
  0.2  0.7273  0.04242  0.08333  1.100  -0.300  0.200
  0.4  0.8571  0.07619  0.08333  0.700  -0.100  0.400
  0.6  1.0000  0.08333  0.08333  0.300  0.100  0.600
  2.0  1.0000  0.08333  0.08333  -2.500  1.500  2.000
SCF at U = 0.4 eV: smallest change of n per step 1.4142
SCF at U = 2.0 eV, real start: E 0.33333 eV, gap 1.000 eV
SCF at U = 2.0 eV, complex start: E 0.08333 eV
energy excess of the trapped state 0.25000 eV
tests ok
```
